# Guiding-centre drift and resistance minima in a weak periodic magnetic field: a numerical check

```python
"""Magnetoresistance of a two-dimensional electron gas in B(x) = B0 + Bm cos(K x).

Result under test, for Bm << B0 and (cyclotron frequency)*tau >> 1
(resistance and its minima: isotropic scattering):
  drift along y:  v_d = v (Bm/B0) J1(z) sin(K X),  z = K R
  resistance:     delta rho_xx / rho0 = (e Bm tau/m)^2 J1(z)^2 / (1 - J0(z)^2)
  minima:         2 R / a -> n + 1/4,  n = 1, 2, 3, ...
X: guiding centre, R: cyclotron radius, a = 2 pi/K: period, tau: momentum
relaxation time, v: Fermi speed, rho0: resistivity without modulation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import j0, j1, jn_zeros


def orbit_drift(z, phase, magnetic, electric):
    """Drift/v from Newton's equation over one full turn of the velocity.

    Units: m = v = cyclotron frequency = 1, so R = 1 and K = z.
    magnetic = Bm/B0; electric = V0/(m v^2) for potential energy V0 cos(Kx).
    """
    x_start = phase / z

    def rhs(angle, state):
        x = state[0]
        speed = np.sqrt(1 - 2 * electric * (np.cos(z * x) - np.cos(phase)))
        force = electric * z * np.sin(z * x)
        turning = 1 + magnetic * np.cos(z * x) - force * np.sin(angle) / speed
        return [speed * np.cos(angle) / turning,
                speed * np.sin(angle) / turning, 1 / turning]

    end = solve_ivp(rhs, (0, 2 * np.pi), [x_start, 0, 0], method="DOP853",
                    rtol=1e-11, atol=1e-12).y[:, -1]
    assert abs(end[0] - x_start) < 1e-7      # no drift along x
    return end[1] / end[2]


def boltzmann(u, um, z, small_angle=False, jmax=2, mmax=40):
    """Resistivity tensor / rho0 from the Boltzmann equation.

    Units v = tau = 1; u = e B0 tau/m, um = e Bm tau/m. Expansion in
    exp(i j K x + i m angle). Collisions: isotropic, or angular diffusion.
    """
    j = np.arange(-jmax, jmax + 1)
    m = np.arange(-mmax, mmax + 1)
    hop_j = np.eye(len(j), k=1) + np.eye(len(j), k=-1)
    hop_m = np.eye(len(m), k=1) + np.eye(len(m), k=-1)
    rate = m.astype(float)**2 if small_angle else (m != 0).astype(float)
    operator = (np.kron(np.diag(0.5j * j * z * u), hop_m)
                + np.kron(np.eye(len(j)), np.diag(1j * m * u + rate))
                + np.kron(hop_j / 2, np.diag(1j * m * um)))
    origin = jmax * len(m) + mmax
    operator[origin, origin] = 1.0           # fixes the free constant
    source = np.zeros((2, len(j) * len(m)), complex)
    source[0, [origin - 1, origin + 1]] = 0.5
    source[1, origin + 1] = -0.5j
    source[1, origin - 1] = 0.5j
    diffusion = source.conj() @ np.linalg.solve(operator, source.T)
    assert np.max(abs(diffusion.imag)) < 1e-8
    return 0.5 * np.linalg.inv(diffusion.real)


def shape(z):
    return j1(z)**2 / (1 - j0(z)**2)


# --- drift against integrated orbits (central difference in the amplitude)
eps = 3e-4
drift_error = 0.0
for z in (0.4, 2.0, 3.8317, 5.3, 8.0):
    for phase in (0.7, 2.0):
        for bm, ve in ((1, 0), (0, 1), (1, 0.4)):
            slope = (orbit_drift(z, phase, eps * bm, eps * ve)
                     - orbit_drift(z, phase, -eps * bm, -eps * ve)) / (2 * eps)
            formula = (bm * j1(z) + ve * z * j0(z)) * np.sin(phase)
            drift_error = max(drift_error, abs(slope - formula))
assert drift_error < 1e-3                    # cubic terms in the amplitude
z = 0.05                                     # slowly varying field
assert abs(j1(z) / (z / 2) - 1) < 1e-3

# --- orbit-averaged energy against Landau-state expectation values
level = 22
grid = np.linspace(-15, 15, 6001)
previous = np.zeros_like(grid)
state = np.pi**-0.25 * np.exp(-grid**2 / 2)
for k in range(level):
    previous, state = state, (np.sqrt(2 / (k + 1)) * grid * state
                              - np.sqrt(k / (k + 1)) * previous)
step = grid[1] - grid[0]
assert abs(np.sum(state**2) * step - 1) < 1e-9
radius = np.sqrt(2 * level + 1)
quantum_error = max(abs(np.sum(state**2 * grid * np.sin(z * grid / radius))
                        * step / radius - j1(z))
                    for z in np.linspace(0.5, 8, 16))
assert quantum_error < 0.02                  # semiclassical error at this level

# --- resistance formula against the Boltzmann equation
kinetic_error = 0.0
for z in (0.3, 1.0, 2.0, 3.8317, 5.3, 7.0156, 8.5):
    u, um = 100.0, 0.1
    rho = boltzmann(u, um, z)
    kinetic_error = max(kinetic_error, abs((rho[0, 0] - 1) / um**2 - shape(z)))
assert kinetic_error < 3e-3                  # terms of relative order 1/u^2
for z in (1.0, 2.0, 5.0):                    # small-angle limit, z^2 << u
    rho = boltzmann(3000.0, 1.0, z, small_angle=True)
    assert abs(rho[0, 0] - 1 - 2 * j1(z)**2 / z**2) < 3e-3
for small in (False, True):                  # strong modulation, any scattering
    rho = boltzmann(8.0, 2.0, 3.0, small_angle=small, jmax=3)
    assert abs(rho[1, 1] - 1) < 1e-7
    assert abs(abs(rho[1, 0]) - 8) < 1e-7 and abs(abs(rho[0, 1]) - 8) < 1e-7
layered = boltzmann(5.0, 0.5, 0.002)[0, 0]
assert abs(layered - (1 + 0.5**2 / 2)) < 1e-3
assert abs(shape(0.01) - 0.5) < 1e-3

# --- positions of the zeros
order = np.arange(1, 31)
zeros = jn_zeros(1, 30) / np.pi
quarter = order + 0.25
assert np.max(abs(zeros - quarter + 3 / (8 * np.pi**2 * quarter))) < 5e-4
assert abs(jn_zeros(0, 30)[-1] / np.pi - (30 - 0.25)) < 1e-3
for delta in (0.3, 1.0, 3.0):                # mixed modulation, 30th minimum
    root = brentq(lambda z: j1(z) + delta * j0(z),
                  jn_zeros(0, 30)[-1], jn_zeros(1, 30)[-1]) / np.pi
    assert abs(root - (30.25 - np.arctan(delta) / np.pi)) < 3e-3

# --- worked example (round, rough typical values)
e, hbar, kB = const.e, const.hbar, const.k
density, mass_ratio, mobility = 3e15, 0.07, 100.0      # m^-2, -, m^2/Vs
period, Bm, temperature = 500e-9, 0.005, 4.2           # m, T, K
stray = 0.05e-3 * e                                    # J
mass = mass_ratio * const.m_e
kF = np.sqrt(2 * np.pi * density)
vF = hbar * kF / mass
EF = mass * vF**2 / 2
K = 2 * np.pi / period
tau = mobility * mass / e
um = mobility * Bm
rho0 = 1 / (density * e * mobility)


def field(s):
    """B0 at which 2R/a = s."""
    return 2 * hbar * kF / (e * period * s)


def example_rho(s, small_angle=False):
    return boltzmann(mobility * field(s), um, np.pi * s, small_angle, 3)[0, 0]


print(f"density = {density*1e-4:.2e} cm^-2; mass = {mass_ratio:.2f} m_e")
print(f"mobility = {mobility*1e4:.1e} cm^2/Vs; period a = {period*1e9:.0f} nm")
print(f"modulation Bm = {Bm*1e3:.1f} mT; temperature = {temperature:.1f} K")
print(f"Fermi wave number = {kF*1e-9:.4f} nm^-1")
print(f"Fermi speed = {vF:.4e} m/s; Fermi energy = {EF/e*1e3:.2f} meV")
print(f"relaxation time = {tau*1e12:.2f} ps; mean free path = {vF*tau*1e9:.0f} nm")
print(f"rho0 = {rho0:.2f} ohm; e Bm tau/m = {um:.3f}")
print(f"energy scale e v Bm/K = {vF*Bm/K*1e3:.4f} meV")
for n in (1, 2, 3):
    found = minimize_scalar(example_rho, bounds=(n - 0.05, n + 0.55),
                            method="bounded", options={"xatol": 1e-4})
    assert abs(found.x - zeros[n - 1]) < 0.06
    B = field(zeros[n - 1])
    print(f"minimum n={n}: 2R/a rule {n+0.25:.4f}, Bessel {zeros[n-1]:.4f}, "
          f"Boltzmann {found.x:.4f}")
    print(f"  B0: rule {field(n+0.25):.4f} T, Bessel {B:.4f} T, "
          f"Boltzmann {field(found.x):.4f} T")
    print(f"  at Bessel B0: R = {zeros[n-1]*period/2*1e9:.1f} nm, "
          f"omega_c tau = {mobility*B:.2f}, Bm/B0 = {Bm/B:.4f}")
    print(f"  Boltzmann delta rho/rho0 at its minimum = {found.fun-1:.5f}")
    print(f"  electric modulation instead: 2R/a = {jn_zeros(0,n)[-1]/np.pi:.4f}, "
          f"B0 = {field(jn_zeros(0,n)[-1]/np.pi):.4f} T")

peak = minimize_scalar(lambda s: -shape(np.pi * s), method="bounded",
                       bounds=(zeros[0], zeros[1])).x
Bp = field(peak)
peak_formula = um**2 * shape(np.pi * peak)
peak_kinetic = example_rho(peak) - 1
print(f"maximum between n=1 and 2: 2R/a = {peak:.4f}, B0 = {Bp:.4f} T")
print(f"  J1 = {j1(np.pi*peak):.4f}, J0 = {j0(np.pi*peak):.4f}")
print(f"  largest drift speed = {vF*Bm/Bp*abs(j1(np.pi*peak)):.1f} m/s")
print(f"  delta rho/rho0: formula {peak_formula:.5f}, Boltzmann {peak_kinetic:.5f}")
print(f"  delta rho from formula = {peak_formula*rho0:.4f} ohm")

# --- neglected effects for the same numbers
scan = np.linspace(0.9, 2.0, 45)
values = np.array([example_rho(s, True) for s in scan])
dips = [scan[i] for i in range(1, len(scan) - 1)
        if values[i] < values[i - 1] and values[i] < values[i + 1]]
dip_text = ", ".join(f"{s:.3f}" for s in dips) if dips else "none"
print("purely small-angle scattering, Boltzmann delta rho/rho0:")
print(f"  at Bessel n=1: {example_rho(zeros[0], True)-1:.6f}; "
      f"at the maximum above: {example_rho(peak, True)-1:.6f}")
print(f"  lowest points of a coarse scan for 2R/a from 0.9 to 2.0: {dip_text}")

delta = K * stray / (e * vF * Bm)
down = brentq(lambda z: j1(z) + delta * j0(z),
              jn_zeros(0, 1)[0], jn_zeros(1, 1)[0]) / np.pi
up = brentq(lambda z: j1(z) - delta * j0(z),
            jn_zeros(1, 1)[0], jn_zeros(0, 2)[1]) / np.pi
print(f"stray electric modulation = {stray/e*1e3:.3f} meV: ratio delta = {delta:.4f}")
print(f"  first purely magnetic minimum moves to 2R/a = {down:.4f} (in phase), {up:.4f} (antiphase)")
print(f"  B0 there = {field(down):.4f} T (in phase), {field(up):.4f} T (antiphase)")


def smearing(argument):
    return argument / np.sinh(argument)


thermal = kB * temperature
chi = 2 * np.pi * K * thermal / (e * Bp * vF)


def thermal_part(function):
    """Average over the Fermi edge of cos or sin of 2 K R(energy)."""
    def integrand(t):
        R = np.sqrt(2 * mass * (EF + t * thermal)) / (e * Bp)
        return function(2 * K * R) / (4 * np.cosh(t / 2)**2)
    return quad(integrand, -25, 25, limit=200)[0]


averaged = np.hypot(thermal_part(np.cos), thermal_part(np.sin))
assert abs(averaged - smearing(chi)) < 0.01  # curvature of R(energy)
landau = hbar * e * Bp / mass
chi_landau = 2 * np.pi**2 * thermal / landau
print(f"thermal energy = {thermal/e*1e3:.4f} meV; at the maximum above:")
print(f"  thermal factor: formula {smearing(chi):.4f}, quadrature {averaged:.4f}")
print(f"  Landau spacing = {landau/e*1e3:.4f} meV; thermal factor of "
      f"quantum oscillations = {smearing(chi_landau):.2e}")
print(f"largest errors in tests: drift/v per Bm/B0 {drift_error:.1e}, "
      f"quantum energy {quantum_error:.1e}")
print(f"  resistance shape function {kinetic_error:.1e}")
print("no test failed")
```

It prints:

```
density = 3.00e+11 cm^-2; mass = 0.07 m_e
mobility = 1.0e+06 cm^2/Vs; period a = 500 nm
modulation Bm = 5.0 mT; temperature = 4.2 K
Fermi wave number = 0.1373 nm^-1
Fermi speed = 2.2706e+05 m/s; Fermi energy = 10.26 meV
relaxation time = 39.80 ps; mean free path = 9037 nm
rho0 = 20.81 ohm; e Bm tau/m = 0.500
energy scale e v Bm/K = 0.0903 meV
minimum n=1: 2R/a rule 1.2500, Bessel 1.2197, Boltzmann 1.2196
  B0: rule 0.2892 T, Bessel 0.2964 T, Boltzmann 0.2964 T
  at Bessel B0: R = 304.9 nm, omega_c tau = 29.64, Bm/B0 = 0.0169
  Boltzmann delta rho/rho0 at its minimum = 0.00010
  electric modulation instead: 2R/a = 0.7655, B0 = 0.4722 T
minimum n=2: 2R/a rule 2.2500, Bessel 2.2331, Boltzmann 2.2329
  B0: rule 0.1607 T, Bessel 0.1619 T, Boltzmann 0.1619 T
  at Bessel B0: R = 558.3 nm, omega_c tau = 16.19, Bm/B0 = 0.0309
  Boltzmann delta rho/rho0 at its minimum = 0.00020
  electric modulation instead: 2R/a = 1.7571, B0 = 0.2057 T
minimum n=3: 2R/a rule 3.2500, Bessel 3.2383, Boltzmann 3.2379
  B0: rule 0.1112 T, Bessel 0.1116 T, Boltzmann 0.1116 T
  at Bessel B0: R = 809.6 nm, omega_c tau = 11.16, Bm/B0 = 0.0448
  Boltzmann delta rho/rho0 at its minimum = 0.00030
  electric modulation instead: 2R/a = 2.7546, B0 = 0.1312 T
maximum between n=1 and 2: 2R/a = 1.6886, B0 = 0.2141 T
  J1 = -0.3460, J0 = -0.0742
  largest drift speed = 1835.0 m/s
  delta rho/rho0: formula 0.03010, Boltzmann 0.03013
  delta rho from formula = 0.6261 ohm
purely small-angle scattering, Boltzmann delta rho/rho0:
  at Bessel n=1: 0.000827; at the maximum above: 0.002881
  lowest points of a coarse scan for 2R/a from 0.9 to 2.0: 1.225
stray electric modulation = 0.050 meV: ratio delta = 0.5534
  first purely magnetic minimum moves to 2R/a = 1.0686 (in phase), 1.3902 (antiphase)
  B0 there = 0.3383 T (in phase), 0.2600 T (antiphase)
thermal energy = 0.3619 meV; at the maximum above:
  thermal factor: formula 0.9446, quadrature 0.9444
  Landau spacing = 0.3540 meV; thermal factor of quantum oscillations = 6.95e-08
largest errors in tests: drift/v per Bm/B0 1.3e-05, quantum energy 2.5e-03
  resistance shape function 3.5e-05
no test failed
```
